\section*{Four Metal Orbitals Around a Tetrahedral Oxygen Vacancy}

\section{Problem}

An oxygen atom in an oxide has four metal neighbours at the corners of a regular tetrahedron. The oxygen atom is removed, and each neighbour is left with one orbital that can take part in a defect state. The four orbitals $\phi_1,\dots,\phi_4$ are real, orthonormal and equivalent. Each is an $s$ orbital, or a hybrid pointing at the vacancy, and all four have the same sign on the side facing the vacancy. Let $h$ be the one-electron Hamiltonian, with
\begin{equation}
\langle\phi_i|h|\phi_i\rangle=e,\qquad
\langle\phi_i|h|\phi_j\rangle=t\quad(i\neq j).
\end{equation}
Take $e=0$ as the zero of energy and $t=-0.5$ eV.

\begin{enumerate}
\item Show that the tetrahedron permits a single value of $t$, and find the metal--metal distance for a vacancy--metal distance $d=2.18$ angstrom.
\item Find all one-electron levels, their degeneracies and their orbitals.
\item The orbitals of neighbouring atoms overlap. How does an overlap $S$ change the levels, and what does this imply for the meaning of $t$?
\item A neutral vacancy holds two electrons. Find the ground-state energy and the lowest spin-triplet and spin-singlet excitations when two electrons on the same metal atom repel with energy $U=2.0$ eV.
\item Indium oxide, In$_2$O$_3$, serves as a transistor channel beside high-k gate dielectrics, and its oxygen atoms have four indium neighbours. Estimate how unequal distances, inequivalent sites, relaxation and coupling to the host alter the levels, and say what the model can claim for this material.
\end{enumerate}

\section{Geometry and the Hamiltonian matrix}

Put the vacancy at the origin and the metal atoms at
\begin{equation}
\frac{d}{\sqrt3}(1,1,1),\quad \frac{d}{\sqrt3}(1,-1,-1),\quad
\frac{d}{\sqrt3}(-1,1,-1),\quad \frac{d}{\sqrt3}(-1,-1,1).
\end{equation}
Any two of these vectors differ in the sign of two components and agree in the third. Their difference therefore has two components of size $2d/\sqrt3$ and one zero, so every edge has length
\begin{equation}
a=\frac{d}{\sqrt3}\sqrt{2^2+2^2}=d\sqrt{\frac83}.
\end{equation}
With $d=2.18$ angstrom this gives $a=3.56$ angstrom.

Equal lengths alone would not guarantee equal couplings between directed orbitals; symmetry does. A threefold rotation about the axis through atom 1 carries the pair 12 into 13 and 14, and the pair 23 into 34 and 42. A twofold rotation that exchanges 1 with 3 and 2 with 4 carries 12 into 34. Hence each pair can be carried into every other. The rotations map the orbitals onto one another without a change of sign. We assume that the surroundings of the four atoms share these rotations, so that $h$ is unchanged by them. All six couplings are then equal. The same argument makes the four diagonal elements equal.

The negative sign of $t$ means that two neighbouring orbitals combined with equal signs lie lower than the same orbitals combined with opposite signs. Reversing the sign of one basis orbital would reverse its three couplings without changing any level, which is why the sign convention has to be stated.

The matrix is
\begin{equation}
H=\begin{pmatrix}e&t&t&t\\t&e&t&t\\t&t&e&t\\t&t&t&e\end{pmatrix}.
\end{equation}

\section{One-electron levels}

Write an orbital as $\psi=\sum_i c_i\phi_i$ and let $C=\sum_j c_j$. Row $i$ of $Hc=Ec$ reads
\begin{equation}
ec_i+t\sum_{j\neq i}c_j=Ec_i .
\end{equation}
Since $\sum_{j\neq i}c_j=C-c_i$, this becomes
\begin{equation}
(E-e+t)\,c_i=tC .
\label{eq:row}
\end{equation}
There are two cases.

\textit{Case $C\neq0$.} For $t\neq0$ the right side of \eqref{eq:row} is nonzero and the same for every $i$, so all $c_i$ are equal. Adding the four rows gives $(E-e+t)C=4tC$. Division by $C$ yields
\begin{equation}
E_s=e+3t,\qquad u=\tfrac12(1,1,1,1).
\end{equation}

\textit{Case $C=0$.} Now $(E-e+t)c_i=0$ for every $i$. At least one coefficient is nonzero, so
\begin{equation}
E_p=e-t .
\end{equation}
The one condition $C=0$ on four coefficients leaves a three-dimensional space, and the level is triply degenerate. The two cases exhaust the possibilities.

With the given numbers,
\begin{align}
E_s&=0+3(-0.5)=-1.5\ \text{eV},\\
E_p&=0-(-0.5)=+0.5\ \text{eV},\\
E_p-E_s&=-4t=2.0\ \text{eV}.
\end{align}
The singlet lies 2.0 eV, or 0.0735 hartree, below the triplet. As a check, the sum of the levels is $(e+3t)+3(e-t)=4e$, the trace of $H$. For $t>0$ the same formulas place the triplet lowest, and for $t=0$ all four levels coincide.

A convenient basis for the triplet follows from the site coordinates. Their signs give the normalised vectors
\begin{equation}
X=\tfrac12(1,1,-1,-1),\quad Y=\tfrac12(1,-1,1,-1),\quad Z=\tfrac12(1,-1,-1,1).
\end{equation}
Each has zero sum, and they are mutually orthogonal. They change sign across the vacancy as the coordinates $x$, $y$ and $z$ do, so the triplet resembles three $p$ orbitals centred on the empty site. The singlet resembles an $s$ orbital there.

Counting pairs shows where the factors 3 and $-1$ come from. For a normalised real vector,
\begin{equation}
\langle\psi|h|\psi\rangle=e+2t\sum_{i<j}c_ic_j .
\end{equation}
In $u$ all six products are $+1/4$, which gives $e+2t(6/4)=e+3t$. In $X$ two pairs have equal signs and four have opposite signs, which gives $e+2t(2-4)/4=e-t$. The singlet is bonding along every edge; each orbital $X$, $Y$, $Z$ has more antibonding than bonding edges.

\section{Overlap and the meaning of the coupling}

Suppose that the original atomic orbitals have overlap $S$ for every pair. The levels then follow from $Hc=E\,\mathcal S c$, where the overlap matrix $\mathcal S$ has ones on its diagonal and $S$ elsewhere. Part of the off-diagonal element $H_{ij}$ merely reflects the on-site energy of overlapping functions, so define the reduced coupling
\begin{equation}
\tau=H_{ij}-eS .
\end{equation}
The diagonal elements of $H-E\mathcal S$ are $e-E$, and the others are $\tau+(e-E)S$. The vectors found above still solve the problem, because this matrix has the same pattern as $H$. For $u$, each row contains one diagonal and three other elements:
\begin{align}
(e-E)+3[\tau+(e-E)S]&=0,\\
(e-E)(1+3S)&=-3\tau,\\
E_s&=e+\frac{3\tau}{1+3S}.
\end{align}
For a vector of zero sum, the three other coefficients add to $-c_i$, so
\begin{align}
(e-E)-[\tau+(e-E)S]&=0,\\
(e-E)(1-S)&=\tau,\\
E_p&=e-\frac{\tau}{1-S}.
\end{align}
The splitting is
\begin{equation}
E_p-E_s=-\tau\,\frac{(1+3S)+3(1-S)}{(1+3S)(1-S)}
=\frac{-4\tau}{(1+3S)(1-S)} .
\end{equation}
The orbitals are linearly independent with positive norm for $-1/3<S<1$, so the denominator is positive.

To obtain a definite overlap, place on each site a normalised Gaussian $s$ orbital with exponent 0.10 bohr$^{-2}$ and a unit positive charge. This is a model with explicit integrals; the functions are not indium orbitals. It gives $S=0.104$. If the reduced coupling is $\tau=-0.5$ eV, then
\begin{equation}
E_p-E_s=\frac{2.0}{(1.312)(0.896)}=1.70\ \text{eV},
\end{equation}
which is 15 percent less than for $S=0$ at the same $\tau$.

This does not contradict the result of 2.0 eV. The symmetric orthogonalisation $\mathcal S^{-1/2}H\mathcal S^{-1/2}$ treats all four sites alike and restores a matrix with one diagonal and one off-diagonal element. Its splitting must equal $-4t$, so
\begin{equation}
t=\frac{\tau}{(1+3S)(1-S)} .
\end{equation}
The diagonal element changes as well. It equals the mean of the four levels, $e-3St$. In the Gaussian model the integrals give $\tau=-0.548$ eV, and orthogonalisation gives $t=-0.466$ eV and raises the diagonal element by 0.15 eV. The closeness of this $t$ to $-0.5$ eV reflects the chosen exponent; exponents of 0.05 and 0.20 bohr$^{-2}$ give $-0.73$ and $-0.20$ eV. The problem specifies orthonormal orbitals, so its $-0.5$ eV is a coupling of this second kind and already contains the effect of overlap. A coupling between unorthogonalised atomic orbitals must be converted first.

\section{Two electrons and their repulsion}

In the ionic picture the oxide ion carries two electrons more than a neutral oxygen atom. Removing a neutral atom leaves these two behind. Without repulsion both occupy the singlet orbital with opposite spins, with energy $2E_s=-3.0$ eV. The thermal energy at 300 K is 0.026 eV, about 77 times smaller than the splitting, so thermal occupation of the upper level is negligible in this model.

Now include $U$ and set $e=0$. Let $|ij\rangle$ denote electron 1 on site $i$ and electron 2 on site $j$. For $t<0$ every hop between these states has a negative matrix element, and hops connect all 16 states. The lowest state can then be chosen with positive amplitudes throughout, and it is unique. It must therefore be unchanged by every permutation of the sites, and by exchange of the electrons, which makes it a spin singlet. Its form is a combination of
\begin{equation}
|D\rangle=\frac12\sum_i|ii\rangle,\qquad
|P\rangle=\frac1{\sqrt{12}}\sum_{i\neq j}|ij\rangle .
\end{equation}

A state $|ij\rangle$ with $i\neq j$ is reached from $|jj\rangle$ by moving electron 1 and from $|ii\rangle$ by moving electron 2. Hence
\begin{equation}
H_2|D\rangle=U|D\rangle+\frac12(2t)\sum_{i\neq j}|ij\rangle
=U|D\rangle+\sqrt{12}\,t\,|P\rangle .
\end{equation}
Starting from separated electrons, each electron can move to two sites that are still unoccupied, so $\langle P|H_2|P\rangle=4t$. The energies satisfy
\begin{equation}
(U-E)(4t-E)-12t^2=0,
\end{equation}
and the lower root is
\begin{equation}
E_A=\frac{U+4t}{2}-\sqrt{\left(\frac{U-4t}{2}\right)^2+12t^2}.
\end{equation}
At $U=0$ this is $2t-4|t|=6t$, as required. For $U\gg|t|$ it approaches $4t$: the electrons avoid sharing a site but still move among the others. For $U=2.0$ eV,
\begin{equation}
E_A=0-\sqrt{4+3}=-2.646\ \text{eV}.
\end{equation}

A spin triplet has a spatial function that is antisymmetric under exchange. It vanishes when both electrons occupy the same site, so $U$ has no effect. Its lowest energy places one electron in each level:
\begin{equation}
E_{\rm trip}=E_s+E_p=2t=-1.0\ \text{eV}.
\end{equation}
The excitation energy is $-1.0+2.646=1.65$ eV.

For the excited spin singlet, take
\begin{equation}
\Phi_1=\frac{uX+Xu}{\sqrt2},\qquad \Phi_2=\frac{YZ+ZY}{\sqrt2},
\end{equation}
where the first factor belongs to electron 1. Their energies without repulsion are $2t$ and $-2t$. At each site $u_i=1/2$ and $Y_iZ_i=X_i/2$, so both functions have the amplitude $X_i/\sqrt2$ for double occupation of site $i$. Since $\sum_iX_i^2/2=1/2$, every element of the repulsion matrix is $U/2$:
\begin{equation}
\begin{pmatrix}2t+U/2&U/2\\U/2&-2t+U/2\end{pmatrix}.
\end{equation}
No further state enters. The doubly occupied part of either function has squared norm $1/2$, and its projections on $\Phi_1$ and $\Phi_2$, each $1/2$, account for $1/4+1/4=1/2$. The lower energy is
\begin{equation}
E_T=\frac U2-\sqrt{4t^2+\frac{U^2}{4}}=1-\sqrt2=-0.414\ \text{eV}.
\end{equation}
Replacing $X$ by $Y$ or $Z$ gives two more states of this energy. Diagonalising all 16 states confirms that this threefold level is the lowest excited spin singlet for these parameters. Its excitation energy is 2.23 eV.

The orbital splitting of 2.0 eV has thus become two excitation energies, 1.65 and 2.23 eV. These values keep only the on-site repulsion. Electrons on different atoms also repel, by about 4 eV at this distance before screening. Because all pairs are equivalent, a common inter-site repulsion $V$ adds $V$ to every level and replaces $U$ by $U-V$ in the formulas above; $V=1$ eV gives excitation energies of 1.79 and 2.17 eV. The $U$ of the model is therefore best read as this difference, and exchange between sites is neglected. Neither should be read as a charge-transition level, which compares total energies of vacancies with different electron numbers and requires a reference for the removed electron.

\section{The real site in indium oxide}

\subsection{Scale and distances}

Rough crystal coordinates of In$_2$O$_3$ give In--O distances of about 2.1 to 2.2 angstrom; their mean in this model geometry is the $d$ used above. The six In--In edges are not equal: four are about 3.35 angstrom and two about 3.8 angstrom. In atomic units the natural kinetic scale for a distance $a$ is $1/a^2$, which for the regular edge is 0.60 eV. The chosen $|t|$ is of this order. This is a dimensional comparison and does not determine the indium coupling.

Assume that the coupling varies as $a^{-2}$ and hold the mean of the six couplings at $-0.5$ eV. Diagonalisation gives
\begin{equation}
-1.504,\quad 0.368,\quad 0.546,\quad 0.591\ \text{eV}.
\end{equation}
The triplet spreads over 0.22 eV; with an $a^{-4}$ law the spread is 0.42 eV. The singlet hardly moves because its first-order energy contains the couplings through their mean alone:
\begin{equation}
\langle u|H|u\rangle=e+2\cdot\frac14\sum_{i<j}t_{ij}=e+3\bar t .
\end{equation}
With $\bar t$ fixed, its shift begins at second order.

A uniform outward relaxation behaves differently, since it changes the mean coupling. If the regular tetrahedron expands by 5 percent and $t\propto a^{-2}$, the splitting falls to $2.0/1.05^2=1.81$ eV. The power law is an assumption, and a coupling set by orbital overlap can fall faster: in the Gaussian model the same expansion lowers the splitting by 16 percent rather than 9.

\subsection{One inequivalent atom}

Raise the on-site energy of atom 1 by $\delta=0.2$ eV while keeping all couplings equal. Vectors with $c_1=0$ and $c_2+c_3+c_4=0$ do not feel the change. They form a two-dimensional space, so two levels stay at 0.5 eV. The other two levels come from atom 1 and the normalised sum of the other three orbitals:
\begin{equation}
\begin{pmatrix}\delta&\sqrt3\,t\\\sqrt3\,t&2t\end{pmatrix},\qquad
E=\frac{\delta+2t}{2}\pm\sqrt{\left(\frac{\delta-2t}{2}\right)^2+3t^2}.
\end{equation}
Numerically $E=-0.4\pm\sqrt{0.36+0.75}$ eV, or $-1.454$ and $0.654$ eV. Equal couplings alone thus do not secure the threefold degeneracy; the on-site energies must then be equal too.

\subsection{Coupling to the host}

The four indium atoms also belong to the surrounding crystal. As a simple model, couple each defect orbital by $v=0.5$ eV to its own host orbital at energy $D$, with no coupling between the host orbitals. A cluster eigenvector of energy $E$ then couples to the host combination with the same coefficients, and
\begin{equation}
\begin{pmatrix}E&v\\v&D\end{pmatrix}
\quad\text{gives}\quad
E_\pm=\frac{E+D}{2}\pm\sqrt{\left(\frac{E-D}{2}\right)^2+v^2}.
\end{equation}
For $D=2.0$ eV the lower solutions are $-1.570$ eV for the singlet and $0.349$ eV for the triplet. Their separation is 1.92 eV, and the triplet retains 92 percent of its weight on the four metal orbitals.

For $D=0.5$ eV the host orbital is degenerate with the triplet. The triplet divides into levels at 0.0 and 1.0 eV, each half on the host. The singlet moves only to $-1.618$ eV, because it lies 2.0 eV from the host level. This model has a single host energy. In a host band much wider than $v$, with the triplet energy well inside it, the triplet would instead be spread over a range of energies.

\subsection{What the model can claim}

The conduction band of In$_2$O$_3$ has strong indium $s$ character, and the band gap is roughly 3 eV. If the four metal orbitals of the model are mainly $s$ orbitals, they are of the same kind as those that form the band. Isolation of the four-atom cluster therefore cannot be assumed in the material. In the estimates above, coupling to the host costs 0.08 eV of splitting when the host level is distant, but at resonance it divides the triplet into two levels, each half on the host orbitals. The model does not fix $e$ relative to the band edges, so it cannot decide whether the triplet lies in the gap. The values of $U$, $v$, $D$ and $\delta$ are round model parameters, and the separate shifts should not be added to make a prediction.

The 2.0 eV splitting is a property of four equivalent, orthonormal orbitals in an isolated regular tetrahedron. For a gate-stack oxide whose metal contributes several $d$ orbitals near the same energy, one orbital per atom is insufficient and the matrix must be enlarged before its levels are interpreted. The numerical output below lists the values for each case.

\section*{Numbers as computed}
\begin{verbatim}
Rough In2O3 cell length: 10.12 angstrom
Rough In-O bonds: [2.13 2.17 2.2  2.22] angstrom
Rough In-In edges: [3.34 3.34 3.36 3.36 3.83 3.84] angstrom
Mean bond d: 2.18 angstrom
Regular edge a: 3.56 angstrom
Natural coupling scale 1/a^2, converted: 0.60 eV
On-site energy e: 0.0 eV
Given coupling t: -0.5 eV
Singlet level: -1.5 eV
Triplet levels: [0.5 0.5 0.5] eV
Singlet-triplet splitting: 2.0 eV
Same splitting: 0.0735 hartree
One-electron energy of two electrons: -3.0 eV
Gaussian exponent: 0.10 bohr^-2
Gaussian overlap S: 0.104
Gaussian reduced coupling tau: -0.548 eV
Gaussian effective coupling after orthogonalisation: -0.466 eV
Gaussian-model splitting: 1.866 eV
Splitting for tau=-0.5 eV and this S: 1.701 eV
Unequal edges, a^-2 law, levels: [-1.504  0.368  0.546  0.591] eV
  Spread of former triplet: 0.223 eV
Unequal edges, a^-4 law, levels: [-1.514  0.252  0.587  0.675] eV
  Spread of former triplet: 0.423 eV
Shift of one metal site: 0.2 eV
Levels with that shift: [-1.454  0.5    0.5    0.654] eV
Outward relaxation: 5 percent
Splitting after relaxation: 1.814 eV
On-site repulsion U: 2.0 eV
Two-electron ground energy with U: -2.646 eV
Excitation to spin triplet: 1.646 eV
Excitation to spin singlet: 2.232 eV
Host coupling v: 0.5 eV
Host orbital energy D: 2.0 eV
  Eight levels: [-1.57   0.349  0.349  0.349  2.07   2.151  2.151  2.151] eV
  Lowest singlet-to-triplet splitting: 1.919 eV
  Metal-orbital weight in lower triplet: 0.916
Host orbital energy D: 0.5 eV
  Eight levels: [-1.618  0.     0.     0.     0.618  1.     1.     1.   ] eV
  Lowest singlet-to-triplet splitting: 1.618 eV
  Metal-orbital weight in lower triplet: 0.500
Thermal energy at 300 K: 0.0259 eV
Splitting divided by thermal energy: 77.4
\end{verbatim}
